Dear colleague,

A purged pod whose walls hold the contaminant in linear equilibrium with the gas clears with the time constant (V + KA)/Q. A pod of the same volume with inert walls, purged at the same flow, clears with V/Q. The walls therefore stretch the purge by the factor 1 + KA/V. I derive this below, then work out what a finite exchange rate and a filling surface do to it, and close with ammonia in a model stainless-steel mini-environment.

PREMISES AND CONVENTIONS

V is the gas volume of the pod and A its geometric wall area. C(t) is the number of contaminant molecules per volume of gas, and σ(t) is the number held per geometric wall area. The purge starts at t = 0. I use these premises:

(a) The gas is well mixed, so the gas that leaves has the concentration C.
(b) The purge gas enters free of the contaminant at the constant volume flow Q, measured at the temperature and pressure of the pod, which are constant too.
(c) The gas leaves at the same volume flow Q.
(d) The contaminant is neither created nor destroyed, and it leaves the pod with the outgoing gas alone.
(e) Gas and wall are in local equilibrium at each moment, with σ = KC. The partition length K is the same all over the wall and constant in time.
(f) The wall has been equilibrated before the purge begins. The starting values are C(0) = C₀ and σ(0) = KC₀.

K is a surface density divided by a volume density, hence a length. The product KA is a volume: that amount of gas at concentration C would contain as many molecules as the wall holds.

THE BALANCE

The pod contains

N = VC + Aσ   (1)

contaminant molecules. By (b) none enter, and by (a), (c) and (d) they leave at the rate QC. Hence

dN/dt = −QC.   (2)

The exchange between gas and wall does not appear in (2), because a molecule that passes from one to the other stays in the pod. Premise (e) turns (1) into N = (V + KA)C. Since V, K and A are constant, (2) becomes

(V + KA) dC/dt = −QC.   (3)

Define

τ = (V + KA)/Q.   (4)

Then dC/dt = −C/τ. Multiply by exp(t/τ) and collect the terms:

d/dt [C exp(t/τ)] = 0.

The bracket keeps its starting value C₀, so

C(t) = C₀ exp(−t/τ) = C₀ exp[−Qt/(V + KA)].   (5)

The wall film follows as σ(t) = KC₀ exp(−t/τ). Gas and film decay together, and the fraction of the molecules that sits on the wall stays at KA/(V + KA) throughout.

THE PURGE TIME

Let the target be C = fC₀ with 0 < f < 1. Setting (5) equal to fC₀ and taking the logarithm gives

t_f = τ ln(1/f) = (V/Q)(1 + KA/V) ln(1/f).   (6)

With inert walls K = 0, and the same target takes (V/Q) ln(1/f). The ratio of the two times is

1 + KA/V,   (7)

whatever the target f and the flow Q. The number of pod volumes of purge gas spent is Qt_f/V = (1 + KA/V) ln(1/f). In this model a larger flow saves time but no gas.

Equation (5) also gives you a way to obtain K. Plot ln C against t. The slope is −1/τ, and solving (4) for K yields

K = (Qτ − V)/A.

If the pod contains several kinds of surface, with areas A_i and partition lengths K_i, the sum of K_iA_i replaces KA in (1). The steps from (2) to (7) go through unchanged with that sum.

A CHECK BY COUNTING MOLECULES

Integrate (2) from t = 0 until the pod is empty. The molecules carried out must equal those present at the start:

Q ∫₀^∞ C dt = VC₀ + KAC₀ = (V + KA)C₀.   (8)

The profile (5) has the integral C₀τ, and Q times this is the right-hand side of (8). Notice that (8) uses the balance and the starting state, but not local equilibrium during the purge. It holds for any exchange kinetics that finally releases the whole film.

THE OUTGOING FLOW

Premise (c) can be tested within the model. Let the gas be ideal, with total number density n = P/(k_B T), and let the carrier gas not sorb. Call the outgoing flow Q′ for the moment. Counting all gas molecules at constant n gives

nQ′ − nQ = −A dσ/dt,

since molecules released by the wall must make room for themselves. Equation (3), with Q′ in place of Q, gives −A dσ/dt = [KA/(V + KA)] Q′C. Therefore

(Q′ − Q)/Q′ = [KA/(V + KA)] C/n < C₀/n.   (9)

The relative error of premise (c) is smaller than the initial mole fraction of the contaminant.

WHERE THE LINEAR PARTITION COMES FROM

Take a wall with N_s equal sites per area, each holding at most one molecule, with no interaction between neighbours. Molecules arrive on free sites with the flux kC(1 − σ/N_s), where k is a velocity, and leave with the flux k_d σ. The net flux to the wall is

J = kC(1 − σ/N_s) − k_d σ.   (10)

Equilibrium means J = 0. With K = k/k_d, solving for σ gives

σ = KC/(1 + KC/N_s).   (11)

This is the Langmuir isotherm, and for KC/N_s → 0 it becomes σ = KC.

The cost of replacing (11) by its linear limit can be bounded. Keep local equilibrium, but use (11) in (1). The chain rule then puts the derivative

dσ/dC = K/(1 + KC/N_s)²

in the place of K in (3). Separating the variables gives the purge time

t_L = (1/Q) ∫ [V + KA/(1 + KC/N_s)²] dC/C, taken from fC₀ to C₀.   (12)

Let x₀ = KC₀/N_s. Within the range of integration the bracket is less than V + KA, and it is at least V + KA/(1 + x₀)². Since the integral of dC/C is ln(1/f),

[V + KA/(1 + x₀)²] ln(1/f)/Q < t_L < (V + KA) ln(1/f)/Q.   (13)

The upper bound is (6). The two bounds merge as x₀ → 0, which shows how a small initial coverage justifies a constant K.

WHERE LOCAL EQUILIBRIUM COMES FROM

Now keep the coverage low, so that σ/N_s drops out of (10), but let the exchange take time. Write s = σ/K for the gas concentration with which the film would be in equilibrium. Because k_d = k/K, the flux is J = k(C − s), and the separate balances of gas and wall read

V dC/dt = −QC − kA(C − s),   (14)
K ds/dt = k(C − s).   (15)

The start is C = s = C₀. Three rates shorten the writing:

q = Q/V, w = kA/V, d = k/K.

Their ratio w/d equals KA/V, so (4) becomes τ = (w + d)/(qd).

Try C = a exp(−λt) and s = b exp(−λt). Equations (14) and (15) require

(q + w − λ)a = wb and (d − λ)b = da.

For a solution that is not zero, neither a nor b vanishes. Multiplying the two conditions and dividing by ab gives (q + w − λ)(d − λ) = wd, or

p(λ) = λ² − (q + w + d)λ + qd = 0.   (16)

The roots can be located without solving for them. First, p(0) = qd is positive. Next, (w + d)/τ = qd, so

p(1/τ) = (1/τ)(1/τ − q).

This is negative, because 1/τ = q/(1 + w/d) is less than q. The parabola opens upward. It therefore has two distinct positive roots, λ₁ < λ₂, with 1/τ between them. Their sum is q + w + d and their product is qd, so

1/λ₁ + 1/λ₂ = (q + w + d)/(qd) = τ + K/k.   (17)

Both terms on the left are positive. Together with λ₁ < 1/τ this gives

τ < 1/λ₁ < τ + K/k.   (18)

The slow time constant, which governs the late purge, exceeds τ by less than K/k. The relative excess is below

(K/k)/τ = KQ/[k(V + KA)] < Q/(kA).

Local equilibrium thus gives the right late decay when the purge flow is small compared with kA, the volume of gas that the wall can exchange per time.

The amplitudes follow from the start. Write

C = a₁ exp(−λ₁t) + a₂ exp(−λ₂t).

At t = 0 this must equal C₀. Since C = s there, the exchange term in (14) vanishes at that moment, and dC/dt = −qC₀. The two conditions are a₁ + a₂ = C₀ and λ₁a₁ + λ₂a₂ = qC₀, with the solution

a₁ = C₀(λ₂ − q)/(λ₂ − λ₁), a₂ = C₀(q − λ₁)/(λ₂ − λ₁).   (19)

Insert λ = q into (16): p(q) = −wq is negative, so q lies between the roots and both amplitudes are positive.

Now let k grow without limit at fixed K. The bounds in (18) force 1/λ₁ to τ. Since λ₂ = q + w + d − λ₁, the fast rate grows without limit, and (19) gives a₂ → 0 and a₁ → C₀. Equation (5) is recovered for each t > 0. Premise (e) is this limit.

Two consequences matter at the bench. At finite k the concentration starts to fall at the relative rate q, which is faster than 1/τ, and ends by falling at λ₁, which is slower. A time constant read from the first part of the record is therefore too short. Secondly, p(d) = −wd is also negative, so λ₁ < d, or

1/λ₁ > K/k.   (20)

No purge flow, however large, brings the slow time constant below K/k.

Because both amplitudes are positive and λ₂ > λ₁, C is at most C₀ exp(−λ₁t). With (18), the purge time t_k at finite k obeys

t_k < (τ + K/k) ln(1/f).   (21)

THE MEMORY AFTER A FAST FLUSH

Suppose that you replace all the gas by clean gas so quickly that the film has no time to respond, and then close the valves. At that moment C = 0, while the wall still holds KAC₀ molecules. With Q = 0 their number is conserved. At the new equilibrium (V + KA)C = KAC₀, so the gas returns to

C = C₀ KA/(V + KA).   (22)

One rapid exchange of the gas removes the fraction V/(V + KA) of the contamination and leaves the rest on the wall. A clean reading just after such a flush does not show a clean pod.

AMMONIA IN A STAINLESS-STEEL MINI-ENVIRONMENT

Consider a model pod with V = 0.05 m³ and A = 1 m², at T = 295 K and P = 100000 Pa. Clean gas flows at Q = 0.001 m³/s. The initial mole fraction of ammonia is 10⁻⁸, and the target is 10⁻¹⁰, so f = 0.0100. For the steel wall I assume a partition length K = 0.5 m, an exchange velocity k = 0.01 m/s and a site density N_s = 10¹⁹ m⁻². These three are parameters of the model.

The equivalent volume of the wall is KA = 0.500 m³, and the stretching factor is

1 + KA/V = 11.

With inert walls the time constant would be V/Q = 50 s. With sorbing walls it is τ = 550 s. The time to reach the target rises from 230 s to

t_f = 2533 s,

during which 50.7 pod volumes of purge gas pass through.

Now the premises. The initial gas density of ammonia is C₀ = y₀P/(k_B T) = 2.46 × 10¹⁷ m⁻³, where y₀ is its initial mole fraction. This gives x₀ = 0.0123. With the full isotherm, (12) yields a purge time of 2521 s, between the bounds 2477 s and 2533 s of (13). By (9), the relative error in the outgoing flow is below 10⁻⁸.

For the exchange rate, K/k = 50 s. The slow time constant from (16) is 1/λ₁ = 596 s, which lies between τ and τ + K/k = 600 s, as (18) demands. Solving for C = fC₀ with the amplitudes (19) gives t_k = 2696 s, longer than the local-equilibrium value by 6.4 percent.

If you flushed this pod at once and closed it, the ammonia in the gas would return to 90.9 percent of its initial concentration. These results belong to the model pod with its assumed wall.